Coupled interface phonons of a silicon/SiO2/HfO2 stack and their decoupling

**Problem**

Silicon fills z < 0, SiO2 fills 0 < z < t, and HfO2 fills z > t. The relative permittivities are es (constant), ei(w) and eh(w), where w is the phonon energy in meV. Each oxide has two undamped polar oscillators with transverse optical (TO) energies a₁ and a₂:

ε(w) = ε∞ + Σⱼ dⱼaⱼ²/(aⱼ² − w²).

Rough typical values are es = 11.7 and:

- SiO2: ε∞ = 2.5, d = 0.85 and 0.55, a = 56 and 138 meV;
- HfO2: ε∞ = 5.0, d = 15.4 and 1.6, a = 12 and 48 meV.

An interface phonon has a potential proportional to exp(iq·r), with r and q in the plane. Retardation is neglected, and so, at first, are mobile electrons. Let x = qt.

(a) How many coupled interface phonons are there, and can each be followed as x changes?
(b) When do they become modes of separate interfaces, and how fast?
(c) How strongly does each act on a charge at the silicon surface?
(d) Does a 1 nm interlayer decouple the interfaces for thermal electrons at 300 K?

**First estimate by scaling**

The potential of a mode bound to one interface decays as exp(−q|z|), so it reaches the other interface reduced by exp(−x). Treat the two interfaces as oscillators coupled by an energy V ~ W exp(−x). If their energies differ by a gap Δ ≫ V, each shifts by about V²/Δ. If Δ ≪ V, they split by an amount of order V.

For W take the width of the band in which the SiO2 permittivity is negative. This band runs from a TO energy to the longitudinal optical (LO) energy above it, where ei = 0. The LO energies are 63.01 and 153.18 meV, so W is about 7.0 meV for the lower band and 15.2 meV for the upper. With the further guess Δ ~ W,

shift ~ W exp(−2x).

The shift falls to 0.1 meV at x = ½ ln(W/0.1 meV), which is 2.1 for the lower band and 2.5 for the upper. The two modes governed mainly by HfO2 are outside this estimate.

**Exact solution of the model**

*Interface equations.* Inside a layer with ε ≠ 0, Laplace's equation gives φ'' = q²φ. Let p0 and pt be the potentials at z = 0 and z = t. Then φ = p0 exp(qz) in silicon, φ = pt exp[−q(z−t)] in HfO2, and in SiO2

φ = [p0 sinh q(t−z) + pt sinh qz]/sinh x.

Continuity of the normal displacement, −ε dφ/dz, requires at the two interfaces

es p0 = ei(−p0 coth x + pt/sinh x),
ei(−p0/sinh x + pt coth x) = −eh pt.

These equations are M p = 0 with p = (p0, pt) and

M00 = es + ei coth x, M11 = eh + ei coth x, M01 = M10 = −ei/sinh x.

Since coth²x − 1/sinh²x = 1, the determinant condition is

es eh + ei(es+eh) coth x + ei² = 0.

Multiply by 1 − exp(−2x) and use coth x [1 − exp(−2x)] = 1 + exp(−2x). Terms without and with the exponential each factorize:

(es+ei)(ei+eh) = (ei−es)(ei−eh) exp(−2x).   (1)

*Number of branches.* Write ei = Ni/Di and eh = Nh/Dh, where all four polynomials are quadratic in w². Multiplying (1) by Di²Dh gives a polynomial of degree 4 + 2 = 6 in w², hence six roots.

To show that they are real, write

M = es diag(1,0) + ei N + eh diag(0,1),

where N has coth x on the diagonal and −1/sinh x off it. Its eigenvalues, tanh(x/2) and coth(x/2), are positive. If w² had an imaginary part, Im ei and Im eh would both have its sign, and the imaginary part of p†Mp could not vanish. If w² ≤ 0, all permittivities are positive and M is positive definite. All six roots w² are therefore real and positive.

*No crossings.* A prime on a permittivity or on M now means d/dw. Each oscillator contributes 2w dⱼaⱼ²/(aⱼ²−w²)² > 0, so ei' and eh' are positive and M' = ei'N + eh' diag(0,1) is positive definite. M cannot vanish entirely: M01 = 0 needs ei = 0, and then M00 = es ≠ 0. At a root M thus has one null vector p, and its adjugate is c ppᵀ with c ≠ 0. Hence

d(det M)/dw = tr[adj(M) M'] = c pᵀM'p ≠ 0,

and the root is simple. At a pole of ei, which eh does not share for the values used here, the determinant is dominated by ei², so no root lies there. For other parameters a root could fall on a pole of eh, with pt = 0. This needs M00 = 0, hence ei < 0 at that pole, and does not happen for the values used here. In that case one uses

E = M00 − M01²/M11.

With p0 = 1 and pt = −M01/M11 one has E = pᵀMp and Mp = (E, 0). The derivative of p has no first component, so it drops out:

E' = pᵀM'p.   (2)

This stays finite and positive at the pole of eh, so that root is simple too. The branches never meet at finite x > 0, and numbering them by energy follows each one.

*Thin interlayer.* Multiply the determinant condition by tanh x:

ei(es+eh) + tanh x (es eh + ei²) = 0.

As x → 0, finite ei gives ei = 0 (two SiO2 LO energies) or es + eh = 0 (two Si/HfO2 modes). The remaining two roots have ei ≈ −(es+eh)/x → ∞, and approach the SiO2 TO energies. Here all six energies differ from those of the isolated Si/SiO2 and SiO2/HfO2 interfaces.

*Thick interlayer, distinct energies.* As x → ∞ the right side of (1) vanishes. Two branches go to es + ei = 0 and four to ei + eh = 0.

Near a Si/SiO2 root, put es + ei ≈ ei' δw, and ei = −es elsewhere:

ei'(eh−es) δw = (−2es)(−es−eh) exp(−2x),
δw = 2es(es+eh) exp(−2x)/[(eh−es)ei'].   (3)

Near a SiO2/HfO2 root, put ei + eh ≈ (ei'+eh') δw, and ei = −eh elsewhere:

(es−eh)(ei'+eh') δw = (−eh−es)(−2eh) exp(−2x),
δw = 2eh(es+eh) exp(−2x)/[(es−eh)(ei'+eh')].   (4)

The far-interface potential follows from the row of M that is not nearly zero, with 1/sinh x ≈ 2exp(−x):

Si/SiO2: pt/p0 = 2es exp(−x)/(es−eh),
SiO2/HfO2: p0/pt = 2eh exp(−x)/(eh−es).   (5)

Results (3) to (5) are leading order. They require the shift to be small against the distance to the nearest single-interface mode of the other kind. Large x alone is not enough.

*Degenerate energies.* Suppose es = eh = −ei at the same energy w0. Both factors on the left of (1) are now small:

ei'(ei'+eh') δw² = (−2es)² exp(−2x),
δw = ±2es exp(−x)/√[ei'(ei'+eh')].   (6)

The second row of M gives pt/p0 = −2es exp(−x)/[(ei'+eh')δw], so

|pt/p0| = √[ei'/(ei'+eh')].   (7)

To leading order this does not depend on x. The splitting closes, but both modes remain spread over both interfaces.

*Coupling to the channel.* Place a sheet charge of amplitude σ at z = 0. The displacement jumps by σ there, so qMp = (σ/ε0, 0) and p0 = σ/(ε0qE). Eliminating pt gives

E = es + ei(eh + ei tanh x)/(ei + eh tanh x).

Define the strength Sₖ of branch k by

1/E(w) = 1/E(∞) − Σₖ Sₖwₖ²/(wₖ²−w²).

Near wₖ the right side behaves as Sₖwₖ/[2(w−wₖ)] and the left side as 1/[E'(w−wₖ)]. With (2), now for any normalization of p,

Sₖ = 2p0²/(wₖ pᵀM'p) ≥ 0.   (8)

Setting w = 0 gives the sum rule ΣSₖ = 1/E(∞) − 1/E(0).

For two electrons on area A, the static phonon part of the interaction is −e²S/(ε0qA) per mode. Second-order perturbation theory gives −2|g|²/w for the same quantity, where g is the electron-phonon matrix element. Therefore |g|² = e²wS/(2ε0qA), with w as an energy. For distinct SiO2/HfO2 modes at large x, (5) makes S proportional to exp(−2x): remote coupling disappears at the same exponential rate as the shift.

**The branches in numbers**

Energies in meV:

| qt | 1 | 2 | 3 | 4 | 5 | 6 |
|---|---|---|---|---|---|---|
| → 0 | 16.24 | 50.38 | 56.00 | 63.01 | 138.00 | 153.18 |
| 0.5 | 17.88 | 50.82 | 56.82 | 61.69 | 139.05 | 147.22 |
| 1 | 18.37 | 50.96 | 57.25 | 61.10 | 139.81 | 144.97 |
| 2 | 18.60 | 51.03 | 57.53 | 60.74 | 140.51 | 143.57 |
| → ∞ | 18.64 | 51.04 | 57.58 | 60.68 | 140.68 | 143.29 |

Branches 3 and 5 become Si/SiO2 modes; the other four become SiO2/HfO2 modes. The digits belong to the model parameters, not to the real oxides. With a = 55.6 and 138.1 meV for SiO2, and ε∞ = 5.03, d = 15.42 and 1.55, a = 12.4 and 48.35 meV for HfO2, the energies move by up to 0.6 meV, while the shares of strength given below move by less than one percentage point.

These values were tested against a finite-element treatment of Poisson's equation and the oxide oscillators, diagonalized without using (1). At qt = 0.5, 1, 2 and 4 it gave six interface modes, with energies within 0.0004 meV of the roots of (1) and strengths within 5.5×10⁻⁷ of (8).

For branch 6 the coefficient of exp(−2x) in (4) is 16.1 meV. At x = 2 this predicts a shift of 16.1 × 0.0183 = 0.29 meV; the table gives 143.57 − 143.29 = 0.28 meV. At x = 0.5 the prediction is 5.9 meV against 3.9 meV, so the leading-order law no longer serves.

The share of the summed strength S held by the four branches that become SiO2/HfO2 modes is 76% at x = 0.5, 46% at 1, 10% at 2 and 1.5% at 3. This is not their share of the scattering rate, which also contains w and the thermal occupation.

For an example of the degenerate case, take a hypothetical substrate with es = 1.6984, which places one mode of each interface at 60.68 meV. The splitting is 0.279 meV at x = 3 and 0.0139 meV at x = 6, a ratio of 20, as exp(3) requires. At x = 6 the ratio |pt/p0| is still 0.90, in agreement with (7).

**Comparison of estimate and solution**

The estimate put the 0.1 meV point at x = 2.1 for the lower SiO2 band and 2.5 for the upper. The solution gives 1.64 and 1.75 for branches 3 and 4, and 2.29 and 2.53 for branches 5 and 6. The exponent is right, and an error in W enters only through half its logarithm.

The agreement in the upper band is partly a cancellation. The final gap between branches 5 and 6 is 2.6 meV, far below the assumed 15.2 meV. Writing each shift coefficient as g₀²/Δ, with g₀ an effective coupling energy, gives g₀ = √(10.3 × 2.6) = 5.2 meV for branch 5 and √(16.1 × 2.6) = 6.5 meV for branch 6. The coupling is therefore also weaker than assumed. That the two values differ shows that a pair of oscillators with one constant coupling is a rough picture here.

**A 1 nm interlayer at 300 K**

Take an electron of energy kT and in-plane mass 0.19 electron masses, as in the twofold valleys at a Si(100) surface, that absorbs a 57.6 meV phonon. Its wave number rises from k = 0.359 to k' = 0.645 nm⁻¹, so q lies between k' − k = 0.286 and k' + k = 1.004 nm⁻¹. For t = 1 nm, x runs from 0.29 to 1.00. Over this range, which belongs to this one electron energy and phonon, the interfaces are not decoupled: even at x = 1, the branches that become SiO2/HfO2 modes hold nearly half of the summed strength. Heavier electrons reach larger x: along the heavy in-plane direction of the fourfold valleys, with mass 0.92, q runs from 0.63 to 2.2 nm⁻¹, and that share falls to 7% at the upper end. At q = 0.5 nm⁻¹, bringing all six branches within 0.1 meV of their limits would take 2.53/0.5 = 5.1 nm of SiO2.

Real gate stacks depart from the model in several ways, sized here at q = 0.5 nm⁻¹ and t = 1 nm:

- An ideal metal gate behind 3 nm of HfO2 shifts the branches by at most 0.26 meV, and an interlayer 0.1 nm thicker by at most 0.32 meV. Individual strengths change by up to 14% and 11% respectively. At q = 0.286 nm⁻¹ the gate matters more: shifts up to 0.80 meV, and strength changes up to about 60%.
- A rough phonon linewidth of 5 meV is about equal to the smallest gap between branches, so neighbouring modes need not appear as separate peaks. If all oscillators share one damping γ, the permittivities depend on w² + iγw alone, and the mode shapes are unchanged. Unequal damping is not covered.
- A sheet of electrons 1.5 nm below the surface sees every strength reduced by exp(−2 × 0.5 × 1.5) = 0.22; a Fang-Howard distribution with the same mean depth gives 0.26.
- The retardation parameter es(w/ħcq)² is at most 2.6×10⁻⁵, and the same parameter with |ei| in place of es at most 6.7×10⁻⁵.

The model also leaves out channel electrons, which a working transistor contains. They are sized here as a nondegenerate sheet of mass 0.19 placed at z = 0. At 10¹¹ cm⁻² and q = 0.5 nm⁻¹ they shift the branches by at most 0.06 meV, to first order, counting damping; at q = 0.286 nm⁻¹ the shift reaches 0.17 meV. Extrapolated linearly, their largest contribution to M00 equals the silicon permittivity at about 1.2×10¹² cm⁻², and strong inversion can reach well above that density. If this contribution simply doubled es, the summed strength of a lone Si/SiO2 interface would fall from 1/14.2 − 1/15.6 = 0.0063 to 1/25.9 − 1/27.3 = 0.0020, a factor of about three. The actual response depends on energy, in sign as well as size, and is partly absorptive, so this factor only shows that the effect can be large. The numbers above therefore apply at best to weak inversion. Even at 10¹¹ cm⁻² the electron contribution reaches 9% of the silicon permittivity at q = 0.5 nm⁻¹, enough to change individual strengths by up to about 10%; at the smallest q of the example, 0.286 nm⁻¹, the change reaches about 15%. These two figures refer to the real part of the strength, which becomes complex. A sheet at depth d contributes less to M00, by exp(−2qd) to first order: for d = 1.5 nm and q = 0.5 nm⁻¹, about 2% of the silicon permittivity at 10¹¹ cm⁻². At 1.2×10¹² cm⁻² the first-order factor no longer suffices: the full expression for a buried sheet, with Fermi statistics, gives about 15%. The screening of the phonon field at the depth of the electrons themselves is not sized here. The numbers also assume that bulk permittivities hold in an SiO2 film a few atomic layers thick, an error not sized here.

The numerical output below gives the remaining coefficients and strengths.

Numbers as computed

```
Silicon permittivity (rough): 11.7
SiO2 permittivity static, high-freq: 3.90 2.50
SiO2 oscillator strengths: 0.85 0.55
SiO2 TO energies (meV): 56.0 138.0
HfO2 permittivity static, high-freq: 22.00 5.00
HfO2 oscillator strengths: 15.40 1.60
HfO2 TO energies (meV): 12.0 48.0
SiO2 LO energies (meV): 63.01 153.18
Si/HfO2 energies without SiO2 (meV): 16.24 50.38
Branches, limit qt->0 (meV): 16.24 50.38 56.00 63.01 138.00 153.18
Branches at qt=0.1 (meV): 16.76 50.51 56.20 62.66 138.23 151.40
Branches at qt=0.5 (meV): 17.88 50.82 56.82 61.69 139.05 147.22
Branches at qt=1.0 (meV): 18.37 50.96 57.25 61.10 139.81 144.97
Branches at qt=2.0 (meV): 18.60 51.03 57.53 60.74 140.51 143.57
Branches at qt=3.0 (meV): 18.64 51.04 57.57 60.69 140.65 143.33
Branches at qt=4.0 (meV): 18.64 51.04 57.58 60.68 140.67 143.30
Branches, limit qt->inf (meV): 18.64 51.04 57.58 60.68 140.68 143.29
mode: eh, shift coef (meV), leak coef, qt for 0.1 meV
 1 SiO2/HfO2: -4.016 -1.918 0.511 1.48
 2 SiO2/HfO2: -8.155 -0.564 0.821 0.88
 3 Si/SiO2: 0.656 -2.741 2.119 1.64
 4 SiO2/HfO2: 1.698 3.379 -0.340 1.75
 5 Si/SiO2: 4.676 -10.299 3.332 2.29
 6 SiO2/HfO2: 4.689 16.100 -1.338 2.53
1000*S at qt=0.5: 6.0889 1.9831 2.0758 0.3269 0.8822 1.1154 | branches to SiO2/HfO2: 76.28 %
1000*S at qt=1.0: 1.9819 0.7067 2.9615 0.2376 1.5486 0.9131 | branches to SiO2/HfO2: 45.98 %
1000*S at qt=2.0: 0.2530 0.0940 3.5302 0.0481 2.3866 0.2688 | branches to SiO2/HfO2: 10.09 %
1000*S at qt=3.0: 0.0340 0.0127 3.6216 0.0069 2.6359 0.0439 | branches to SiO2/HfO2: 1.53 %
1000*S total, lone Si/SiO2 interface: 6.3200
Smallest branch gap, qt 0.02 to 6: 2.616 meV
Finite-element max difference: 0.00040 meV, S 5.5e-07
Degenerate case: es=1.6984, w0=60.681 meV
 splitting at qt=3.0: 0.2793 meV, law 0.2792 meV
 splitting at qt=6.0: 0.0139 meV, law 0.0139 meV
 |pt/p0| at qt=6: 0.8998 0.8992, law 0.8995
Example: t=1.0 nm, T=300 K, mass=0.19 m_e, q=0.5 /nm
Thermal-electron q, absorbing 57.6 meV: 0.286 to 1.004 /nm
Corresponding qt: 0.286 to 1.004
SiO2 for all modes within 0.1 meV at q=0.5/nm: 5.06 nm
Neglected, at qt=0.5:
 metal gate behind 3.0 nm HfO2, max shift: 0.263 meV
 electrons at 1e+11 /cm2, max shift: 0.055 meV
 electron term / silicon permittivity: 0.086
 density making that ratio 1 (linear): 1.16e+12 /cm2
 2D degeneracy scale: 4.10e+12 /cm2
 rough linewidth 5.0 meV / smallest gap: 1.02
 SiO2 thicker by 0.1 nm, max shift: 0.324 meV
 strength factor at 1.5 nm depth: 0.223
 retardation, es*(w/cq)^2: 2.6e-05
```
